# Orientation-independent potential step from identical dipoles on cut diamond-lattice bonds: a program that tests the result

```python
"""
Result under test: equal axial dipoles p on all bonds cut by a diamond-lattice
plane, all directed from semiconductor to metal, give the unscreened step
    Delta = 4 p / (sqrt(3) eps0 a^2)
for every plane orientation and height.  a: cubic lattice constant;
b = sqrt(3) a / 4: bond length; q = p / b: charge transferred along a bond.
Lattice coordinates are integers in units of a/4; array lengths are in a.
The program also sizes screening, tilt, image force and tunnelling.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
indices = np.array(list(product(range(-12, 13), repeat=3)))
SITES_A = 2 * indices[indices.sum(axis=1) % 2 == 0]
BOND_LENGTH = np.sqrt(3) / 4
FORMULA = 4 / np.sqrt(3)      # normal dipole density in units p/a^2


def plane_translations(miller):
    """Two shortest independent lattice translations lying in the plane."""
    flat = SITES_A[(SITES_A @ miller == 0) & np.any(SITES_A != 0, axis=1)]
    flat = flat[np.argsort((flat**2).sum(axis=1), kind="stable")]
    first = flat[0]
    second = next(t for t in flat if np.any(np.cross(first, t) != 0))
    return np.array([first, second])


def cut_bonds(miller, level):
    """Midpoints, upward directions, A-to-B signs, cell vectors and area."""
    miller = np.array(miller)
    cell = plane_translations(miller)
    dual = np.linalg.inv(cell @ cell.T) @ cell
    mids, directions, signs = [], [], []
    for bond in BONDS:
        start = SITES_A @ miller - level
        end = (SITES_A + bond) @ miller - level
        middle = SITES_A[start * end < 0] + bond / 2
        fraction = middle @ dual.T + np.array([0.0137, 0.0291])
        middle = middle[np.all(np.floor(fraction) == 0, axis=1)]
        sign = np.sign(bond @ miller)
        for point in middle:
            mids.append(point / 4)
            directions.append(sign * bond / np.sqrt(3))
            signs.append(sign)
    area = np.linalg.norm(np.cross(cell[0], cell[1])) / 16
    return np.array(mids), np.array(directions), np.array(signs), cell / 4, area


def unit(miller):
    return np.array(miller) / np.linalg.norm(miller)


# Closure and isotropy of the four bond vectors
assert np.all(BONDS.sum(axis=0) == 0)
assert np.array_equal(BONDS.T @ BONDS, 4 * np.eye(3))

# Explicit counting for many planes and heights
number_checked = 0
for miller in [(0, 0, 1), (1, 1, 0), (1, 1, 1), (1, 1, 2), (1, 1, 3),
               (2, 1, 0), (5, 3, 1)]:
    for level in np.arange(-1, 8) + 0.5:
        _, directions, _, _, area = cut_bonds(miller, level)
        counted = (directions @ unit(miller)).sum() / area
        assert abs(counted / FORMULA - 1) < 1e-10
        number_checked += 1

FACES = {"(001)": ((0, 0, 1), 0.5), "(110)": ((1, 1, 0), 0.5),
         "(111) one-bond": ((1, 1, 1), 0.5),
         "(111) three-bond": ((1, 1, 1), -0.5)}


def sheet(mids, directions, cell, repeats=100):
    """Repeat the cut bonds of one cell over a large part of the plane."""
    steps = np.arange(-repeats, repeats + 1)
    i, j = np.meshgrid(steps, steps)
    shifts = i.ravel()[:, None] * cell[0] + j.ravel()[:, None] * cell[1]
    positions = (mids[:, None, :] + shifts[None, :, :]).reshape(-1, 3)
    return positions, np.repeat(directions, len(shifts), axis=0)


def coulomb_ratio(miller, level):
    """Direct point-charge potential difference over the sheet prediction."""
    mids, directions, _, cell, _ = cut_bonds(miller, level)
    positions, axes = sheet(mids - mids.mean(axis=0), directions, cell)
    width, height = 10.0, 2.0
    weight = np.exp(-(positions**2).sum(axis=1) / (2 * width**2))
    difference = 0.0
    for side in (1, -1):
        observer = side * height * unit(miller)
        plus = np.linalg.norm(positions + axes * BOND_LENGTH / 2 - observer, axis=1)
        minus = np.linalg.norm(positions - axes * BOND_LENGTH / 2 - observer, axis=1)
        difference += side * (weight * (1 / plus - 1 / minus)).sum()
    window = quad(lambda r: np.exp(-r**2 / (2 * width**2)) * height * r
                  / (height**2 + r**2)**1.5, 0, 80, limit=200)[0]
    return difference / (4 * np.pi * BOND_LENGTH * FORMULA * window)


coulomb = {name: coulomb_ratio(*face) for name, face in FACES.items()}
assert all(abs(value - 1) < 2e-3 for value in coulomb.values())

# If the sense follows the sublattices instead, the equality is lost
sublattice = {}
for name, (miller, level) in FACES.items():
    _, directions, signs, _, area = cut_bonds(miller, level)
    sublattice[name] = (signs * (directions @ unit(miller))).sum() / area / FORMULA
assert abs(sublattice["(110)"]) < 1e-12
assert abs(abs(sublattice["(001)"]) - 1) < 1e-12


def opposing_sum(miller, level, radius):
    """Axial opposing field per dipole, with a continuum tail, in 1/a^3."""
    mids, directions, _, cell, area = cut_bonds(miller, level)
    positions, axes = sheet(mids, directions, cell)
    normal = unit(miller)
    results = []
    for middle, axis in zip(mids, directions):
        r = positions - middle
        distance = np.linalg.norm(r, axis=1)
        keep = (distance > 1e-8) & (distance < radius)
        r, distance, others = r[keep], distance[keep], axes[keep]
        total = ((others @ axis) / distance**3
                 - 3 * (r @ axis) * (r * others).sum(axis=1) / distance**5).sum()
        flat_axis = axis - (axis @ normal) * normal
        tail = (directions @ axis - 1.5 * directions @ flat_axis).sum()
        results.append(total + 2 * np.pi * tail / (area * radius))
    assert np.ptp(results) < 2e-3 * abs(np.mean(results))
    return np.mean(results)


# Worked example: rough silicon values and chosen model parameters
a_nm = 0.543
charge = 0.01
eps_r = 11.7
alpha_nm3 = 0.001
bond_nm = BOND_LENGTH * a_nm
dipole = charge * bond_nm
volts_nm = const.e / const.epsilon_0 * 1e9
step = FORMULA * dipole * volts_nm / a_nm**2
assert abs(step / (charge * volts_nm / a_nm) - 1) < 1e-12
alpha = alpha_nm3 / a_nm**3
clausius = 3 / (4 * np.pi) * a_nm**3 / 16 * (eps_r - 1) / (eps_r + 2)

main_faces = ["(001)", "(110)", "(111) one-bond"]
sums, reduction = {}, {}
for name in main_faces:
    sums[name] = opposing_sum(*FACES[name], 40.0)
    assert abs(opposing_sum(*FACES[name], 20.0) / sums[name] - 1) < 2e-3
    reduction[name] = 1 / (1 + alpha * sums[name])
    # Coupled-dipole solution on a finite disc, read at its centre
    mids, directions, _, cell, _ = cut_bonds(*FACES[name])
    positions, axes = sheet(mids - mids[0], directions, cell, repeats=20)
    inside = np.linalg.norm(positions, axis=1) < 8
    positions, axes = positions[inside], axes[inside]
    r = positions[:, None, :] - positions[None, :, :]
    distance = np.linalg.norm(r, axis=2)
    np.fill_diagonal(distance, 1.0)
    along_i = np.einsum("ijk,ik->ij", r, axes)
    along_j = np.einsum("ijk,jk->ij", r, axes)
    coupling = (axes @ axes.T) / distance**3 - 3 * along_i * along_j / distance**5
    np.fill_diagonal(coupling, 0.0)
    solved = np.linalg.solve(np.eye(len(axes)) + alpha * coupling, np.ones(len(axes)))
    centre = np.argmin(np.linalg.norm(positions, axis=1))
    # The disc omits the far field, of relative order one over its radius
    assert abs(solved[centre] / reduction[name] - 1) < 0.03
assert max(reduction.values()) / min(reduction.values()) > 1.05

# Contact effects outside the electrostatic identity
doping_cm3, bending, temperature = 1e17, 0.5, 300.0
mass_long, mass_trans, breakdown = 0.92, 0.19, 0.5
doping = doping_cm3 * 1e6
permittivity = eps_r * const.epsilon_0
depletion = np.sqrt(2 * permittivity * bending / (const.e * doping))
field = 2 * bending / depletion
image = np.sqrt(const.e * field / (4 * np.pi * permittivity))
image_numeric = minimize_scalar(
    lambda x: field * x * 1e-9 + const.e / (16 * np.pi * permittivity * x * 1e-9),
    bounds=(0.01, 50), method="bounded").fun
assert abs(image_numeric / image - 1) < 1e-6
thermal = const.k * temperature / const.e


def tunnelling_shift(miller):
    """Numerical and analytic peak-energy shifts for the lightest valley."""
    inverse = [np.sum(unit(miller)**2 / np.where(np.arange(3) == valley,
               mass_long, mass_trans)) for valley in range(3)]
    mass_ratio = 1 / max(inverse)
    mass = mass_ratio * const.m_e

    def cost(energy):
        end = 1 - np.sqrt(energy / bending)
        # u = end*(1-s^2) removes the square-root endpoint
        integral = quad(lambda s: 2 * end * s * np.sqrt(max(
            bending * (1 - end * (1 - s**2))**2 - energy, 0)), 0, 1)[0]
        action = 2 * depletion * np.sqrt(2 * mass * const.e) / const.hbar * integral
        return energy / thermal + action

    peak = minimize_scalar(cost, bounds=(0.5 * bending, 0.99999 * bending),
                           method="bounded", options={"xatol": 1e-8}).x
    e00 = const.hbar / 2 * np.sqrt(doping / (mass * permittivity))
    analytic = bending * np.tanh(e00 / thermal)**2
    assert abs((bending - peak) / analytic - 1) < 0.02
    return mass_ratio, e00, analytic


print(f"Plane and height combinations counted: {number_checked}")
print(f"Common normal dipole density: {FORMULA:.5f} p/a^2")
print(f"Lattice constant a: {a_nm:.3f} nm")
print(f"Bond length b: {bond_nm:.4f} nm")
print(f"Charge transferred per cut bond q: {charge:.3f} e")
print(f"Bond dipole p: {dipole:.6f} e nm")
print(f"e/eps0: {volts_nm:.4f} V nm")
for name, (miller, level) in FACES.items():
    _, directions, _, _, area = cut_bonds(miller, level)
    density = len(directions) / area / a_nm**2
    cosine = (directions @ unit(miller)).mean()
    face_step = density * cosine * dipole * volts_nm
    print(f"{name}: density {density:.3f} nm^-2, cosine {cosine:.4f}, "
          f"step {face_step:.4f} V")
    print(f"  Coulomb sum/formula {coulomb[name]:.5f}; "
          f"sublattice-sense step/formula {sublattice[name]:+.3f}")
print(f"Common unscreened step: {step:.4f} V")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Step divided by bulk permittivity: {step / eps_r:.4f} V")
print(f"Chosen axial polarizability volume: {alpha_nm3:.4f} nm^3")
print(f"Clausius-Mossotti volume per bond: {clausius:.5f} nm^3")
tilt_degrees = 5.0
tilt = np.radians(tilt_degrees)
print(f"Dipole tilt used for sizing: {tilt_degrees:.1f} degrees")
for name in main_faces:
    miller, level = FACES[name]
    cosine = (cut_bonds(miller, level)[1] @ unit(miller)).mean()
    angle = np.arccos(np.clip(cosine, -1, 1))
    change = 100 * (np.cos(angle - tilt) / cosine - 1)
    print(f"{name}: opposing sum S {sums[name] / a_nm**3:.2f} nm^-3, "
          f"polarized step {step * reduction[name]:.4f} V")
    print(f"  reduction factor {reduction[name]:.4f}; tilt change {change:+.2f} %")
print(f"Donor density: {doping_cm3:.1e} cm^-3")
print(f"Band bending: {bending:.2f} V")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal:.5f} eV")
print(f"Depletion width: {depletion * 1e9:.2f} nm")
print(f"Maximum depletion field: {field / 1e8:.4f} MV/cm")
print(f"Rough breakdown field: {breakdown:.1f} MV/cm")
print(f"Image-force barrier lowering: {image:.4f} eV")
print(f"Rough longitudinal and transverse masses: {mass_long:.2f}, {mass_trans:.2f} m_e")
for name in main_faces:
    mass_ratio, e00, shift = tunnelling_shift(FACES[name][0])
    print(f"{name}: lightest normal mass {mass_ratio:.3f} m_e, E00 {e00:.5f} eV, "
          f"peak shift {shift:.5f} eV")
print("all tests passed")
```

Output:

```
Plane and height combinations counted: 63
Common normal dipole density: 2.30940 p/a^2
Lattice constant a: 0.543 nm
Bond length b: 0.2351 nm
Charge transferred per cut bond q: 0.010 e
Bond dipole p: 0.002351 e nm
e/eps0: 18.0951 V nm
(001): density 13.566 nm^-2, cosine 0.5774, step 0.3332 V
  Coulomb sum/formula 0.99991; sublattice-sense step/formula +1.000
(110): density 9.593 nm^-2, cosine 0.8165, step 0.3332 V
  Coulomb sum/formula 1.00002; sublattice-sense step/formula +0.000
(111) one-bond: density 7.832 nm^-2, cosine 1.0000, step 0.3332 V
  Coulomb sum/formula 1.00014; sublattice-sense step/formula +1.000
(111) three-bond: density 23.497 nm^-2, cosine 0.3333, step 0.3332 V
  Coulomb sum/formula 0.99983; sublattice-sense step/formula -1.000
Common unscreened step: 0.3332 V
Relative permittivity (rough): 11.7
Step divided by bulk permittivity: 0.0285 V
Chosen axial polarizability volume: 0.0010 nm^3
Clausius-Mossotti volume per bond: 0.00187 nm^3
Dipole tilt used for sizing: 5.0 degrees
(001): opposing sum S 537.36 nm^-3, polarized step 0.2168 V
  reduction factor 0.6505; tilt change +11.95 %
(110): opposing sum S 214.52 nm^-3, polarized step 0.2744 V
  reduction factor 0.8234; tilt change +5.78 %
(111) one-bond: opposing sum S 194.94 nm^-3, polarized step 0.2789 V
  reduction factor 0.8369; tilt change -0.38 %
Donor density: 1.0e+17 cm^-3
Band bending: 0.50 V
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Depletion width: 80.41 nm
Maximum depletion field: 0.1244 MV/cm
Rough breakdown field: 0.5 MV/cm
Image-force barrier lowering: 0.0391 eV
Rough longitudinal and transverse masses: 0.92, 0.19 m_e
(001): lightest normal mass 0.190 m_e, E00 0.00394 eV, peak shift 0.01142 eV
(110): lightest normal mass 0.190 m_e, E00 0.00394 eV, peak shift 0.01142 eV
(111) one-bond: lightest normal mass 0.258 m_e, E00 0.00338 eV, peak shift 0.00844 eV
all tests passed
```
